**Flatband voltage against oxide thickness: extraction and Poisson solution**

For an interface sheet of $N$ elementary charges per area, the program takes $V_{FB}=W-4\pi Nt/\varepsilon$ in atomic units, where $W$ is the gate-minus-semiconductor work-function difference, $t$ the oxide thickness and $\varepsilon$ its relative permittivity. The two data give $N=3.59\times10^{11}$ cm$^{-2}$ and $W=-0.167$ V. A finite-volume solution of the nonlinear Poisson equation, with a root search for zero surface potential, is asserted to return the input flatband voltages of $-0.5$ and $-1.0$ V. Further assertions cover the oxide field, a tenfold change of doping, displaced sheets, and uniform bulk charge with a third oxide thickness. Random sampling is asserted to agree with the linear error formulas within 3 %. The output also sizes trap charge, heating, degeneracy and tunnelling from rough material values. It shows that the expected $W$ for aluminium on n-type 4H-SiC would require different sheet densities at the two thicknesses.

## Verification by program

```python
# Result under test: for a MOS capacitor with only a sheet of N elementary
# charges per area at the oxide/semiconductor interface,
#     V_FB = W - 4 pi N t / eps      (atomic units),
# so flatband voltages V1, V2 at oxide thicknesses t1, t2 give N and W.
# W: work-function difference gate minus semiconductor (V); t: thickness;
# eps: relative permittivity of SiO2.  The independent road is a numerical
# solution of the nonlinear Poisson equation through oxide and semiconductor.
# Numerical work uses V and nm; 1 nm^-2 = 1e14 cm^-2, 1 nm^-3 = 1e21 cm^-3.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
CHARGE_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9      # V nm
KB_EV = sc.k / sc.e
EPS_OX, EPS_SI = 3.9, 11.7
T_ROOM, T_HOT = 300.0, 450.0
DOPING = 1e16 / 1e21                            # nm^-3
t1, t2, V1, V2 = 20.0, 50.0, -0.5, -1.0


def extract(ta, tb, va, vb):
    """Return N (nm^-2) and W (V), evaluated in atomic units."""
    a, b = ta / BOHR_NM, tb / BOHR_NM
    ua, ub = va / HARTREE_EV, vb / HARTREE_EV
    sheet = EPS_OX * (ua - ub) / (4 * np.pi * (b - a))
    work = (ua * b - ub * a) / (b - a)
    return sheet / BOHR_NM**2, work * HARTREE_EV


def solve_poisson(vg, t, work, sheet, bulk=0.0, from_gate=None,
                  doping=DOPING):
    """Potential at the nodes, index of the interface, oxide step (nm)."""
    h = 0.5
    n_ox = int(round(t / h))
    steps = np.concatenate([np.full(n_ox, h), h * 1.04**np.arange(120)])
    in_oxide = np.arange(len(steps)) < n_ox
    g = np.where(in_oxide, EPS_OX, EPS_SI) / steps
    ox_part, semi_part = steps * in_oxide, steps * (~in_oxide)
    vol_ox = 0.5 * (ox_part[:-1] + ox_part[1:])
    vol_semi = 0.5 * (semi_part[:-1] + semi_part[1:])
    source = CHARGE_OVER_EPS0 * bulk * vol_ox
    position = t if from_gate is None else from_gate
    source[int(round(position / h)) - 1] += CHARGE_OVER_EPS0 * sheet
    source[0] += g[0] * (vg - work)
    kt = KB_EV * T_ROOM
    psi = np.zeros(len(steps) - 1)
    for _ in range(200):
        boltz = np.exp(psi / kt)
        res = (g[:-1] + g[1:]) * psi - source
        res[1:] -= g[1:-1] * psi[:-1]
        res[:-1] -= g[1:-1] * psi[1:]
        res += CHARGE_OVER_EPS0 * doping * vol_semi * (boltz - 1)
        band = np.zeros((3, len(psi)))
        band[0, 1:] = -g[1:-1]
        band[2, :-1] = -g[1:-1]
        band[1] = g[:-1] + g[1:]
        band[1] += CHARGE_OVER_EPS0 * doping * vol_semi * boltz / kt
        change = solve_banded((1, 1), band, -res)
        psi += change
        if np.max(np.abs(change)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    return np.concatenate([[vg - work], psi, [0.0]]), n_ox, h


def flatband(t, work, sheet, **kw):
    """Gate voltage at which the computed surface potential vanishes."""
    def surface(vg):
        psi, k, _ = solve_poisson(vg, t, work, sheet, **kw)
        return psi[k]
    return brentq(surface, -4.0, 2.0, xtol=1e-10)


# Main result against the Poisson solution
N, W = extract(t1, t2, V1, V2)
assert abs(N * 1e14 - 3.6e11) < 0.05e11 and abs(W + 0.17) < 0.005
fb1, fb2 = flatband(t1, W, N), flatband(t2, W, N)
assert abs(fb1 - V1) < 1e-6 and abs(fb2 - V2) < 1e-6
assert abs(flatband(t2, W, N, doping=10 * DOPING) - V2) < 1e-6
field = CHARGE_OVER_EPS0 * N / EPS_OX              # V/nm
psi, k_int, h_ox = solve_poisson(fb1, t1, W, N)
assert abs((psi[1] - psi[0]) / h_ox - field) < 1e-6
assert np.max(np.abs(psi[k_int:])) < 1e-6

# Sheet displaced from the semiconductor, or held near the gate
d = 1.0
va = flatband(t1, W, N, from_gate=t1 - d)
vb = flatband(t2, W, N, from_gate=t2 - d)
N_disp, W_disp = extract(t1, t2, va, vb)
assert abs(N_disp / N - 1) < 1e-5
assert abs(W_disp - W - field * d) < 1e-6
va = flatband(t1, W, N, from_gate=d)
vb = flatband(t2, W, N, from_gate=d)
N_gate, W_gate = extract(t1, t2, va, vb)
assert abs(N_gate) < 1e-5 * N and abs(W_gate - W + field * d) < 1e-6

# Uniform bulk charge that leaves the two data unchanged
bulk = 1e16 / 1e21
curv = CHARGE_OVER_EPS0 * bulk / (2 * EPS_OX)
N_bulk = N - bulk * (t1 + t2) / 2
W_bulk = W - curv * t1 * t2
assert abs(flatband(t1, W_bulk, N_bulk, bulk=bulk) - V1) < 1e-6
assert abs(flatband(t2, W_bulk, N_bulk, bulk=bulk) - V2) < 1e-6
t3 = 100.0
line3 = flatband(t3, W, N)
bulk3 = flatband(t3, W_bulk, N_bulk, bulk=bulk)
assert abs(bulk3 - line3 + curv * (t3 - t1) * (t3 - t2)) < 1e-6

# Measurement errors: linear formulas against random sampling
sV, st = 0.010, 0.5
s = np.hypot(sV, field * st)
err_N = N * np.sqrt(2) * s / abs(V1 - V2)
err_W = s * np.hypot(t1, t2) / (t2 - t1)
rng = np.random.default_rng(5)
r = rng.normal(size=(4, 200000))
N_mc, W_mc = extract(t1 + st * r[0], t2 + st * r[1],
                     V1 + sV * r[2], V2 + sV * r[3])
# 3 percent allows for sampling noise and second-order terms
assert abs(np.std(N_mc) / err_N - 1) < 0.03
assert abs(np.std(W_mc) / err_W - 1) < 0.03


def band_edge_gap(mass, temp):
    """E_C - E_F (eV) of the doped semiconductor, Boltzmann statistics."""
    nc = 2 * (mass * sc.m_e * sc.k * temp
              / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27
    return KB_EV * temp * np.log(nc / DOPING), nc


# Rough material values: affinities, metal work function (eV), DOS masses
chi_si, chi_sic, phi_al = 4.05, 3.3, 4.1
mass_si, mass_sic = 1.08, 0.77
gap_room, nc_room = band_edge_gap(mass_si, T_ROOM)
gap_hot, nc_hot = band_edge_gap(mass_si, T_HOT)
degeneracy = []
for gap, nc, temp in ((gap_room, nc_room, T_ROOM), (gap_hot, nc_hot, T_HOT)):
    eta = gap / (KB_EV * temp)
    fermi = quad(lambda x: np.sqrt(x) / (1 + np.exp(x + eta)), 0, 60)[0]
    degeneracy.append(abs(nc * 2 / np.sqrt(np.pi) * fermi / DOPING - 1))
assert max(degeneracy) < 1e-3
W_si = phi_al - chi_si - gap_room
W_si_hot = phi_al - chi_si - gap_hot
gap_sic, _ = band_edge_gap(mass_sic, T_ROOM)
W_sic = phi_al - chi_sic - gap_sic
gate_needed = W + chi_sic + gap_sic
N_sic = [EPS_OX * (W_sic - v) / (CHARGE_OVER_EPS0 * t)
         for v, t in ((V1, t1), (V2, t2))]
assert N_sic[0] > 1.2 * N_sic[1]     # one common sheet is then impossible

# Direct tunnelling through the thinner oxide (rough barrier and mass)
barrier, mass_ox, breakdown = 3.1, 0.4, 10.0


def decay(energy):
    return np.sqrt(2 * mass_ox * sc.m_e * energy * sc.e) / sc.hbar * 1e-9


wkb = 2 * quad(lambda x: decay(barrier - field * x), 0, t1)[0]
assert wkb > 2 * t1 * decay(barrier - field * t1) > 100

# Interface traps whose occupation is unknown over an energy window
window, dit_si, dit_sic = 0.2, 1e11, 1e12

print(f"oxide thicknesses: {t1:.0f} and {t2:.0f} nm")
print(f"flatband voltages: {V1:.2f} and {V2:.2f} V")
print(f"relative permittivity of SiO2: {EPS_OX:.1f}")
print(f"e/eps0: {CHARGE_OVER_EPS0:.3f} V nm")
print(f"slope dV_FB/dt: {(V2 - V1) / (t2 - t1) * 1e3:.2f} mV/nm")
print(f"sheet density N: {N * 1e14:.3e} cm^-2")
print(f"N converted: {N / 100:.3e} per square angstrom")
print(f"N in atomic units: {N * BOHR_NM**2:.3e} per square bohr")
print(f"work-function difference W: {W:.4f} V")
print(f"W in atomic units: {W / HARTREE_EV:.5f} hartree/e")
print(f"Poisson flatband at t1, t2: {fb1:.6f}, {fb2:.6f} V")
print(f"oxide field at flatband: {field * 10:.4f} MV/cm")
print(f"oxide drops at t1, t2: {field * t1:.3f}, {field * t2:.3f} V")
print(f"assumed errors: {sV * 1e3:.0f} mV and {st:.1f} nm per sample")
print(f"error of N: {err_N * 1e14:.2e} cm^-2 ({100 * err_N / N:.1f} %)")
print(f"error of W: {err_W:.3f} V")
print(f"sheet {d:.0f} nm inside oxide, W shift: {W_disp - W:+.4f} V")
print(f"assumed bulk charge: {bulk * 1e21:.1e} cm^-3")
print(f"N with bulk charge: {N_bulk * 1e14:.3e} cm^-2")
print(f"W with bulk charge: {W_bulk:.4f} V")
print(f"third thickness: {t3:.0f} nm")
print(f"V_FB there, sheet only: {line3:.3f} V")
print(f"V_FB there, with bulk charge: {bulk3:.3f} V")
print(f"doping: {DOPING * 1e21:.1e} cm^-3")
print(f"rough affinities Si, 4H-SiC: {chi_si:.2f}, {chi_sic:.1f} eV")
print(f"rough Al work function: {phi_al:.1f} eV")
print(f"rough DOS masses Si, 4H-SiC: {mass_si:.2f}, {mass_sic:.2f} m_e")
print(f"Si E_C-E_F at {T_ROOM:.0f} K: {gap_room:.3f} eV")
print(f"Si E_C-E_F at {T_HOT:.0f} K: {gap_hot:.3f} eV")
print(f"expected W, Al on n-Si, {T_ROOM:.0f} K: {W_si:.3f} V")
print(f"expected W, Al on n-Si, {T_HOT:.0f} K: {W_si_hot:.3f} V")
print(f"largest degeneracy correction: {max(degeneracy):.1e} (relative)")
print(f"4H-SiC E_C-E_F at {T_ROOM:.0f} K: {gap_sic:.3f} eV")
print(f"expected W, Al on n-type 4H-SiC: {W_sic:+.3f} V")
print(f"gate work function needed on 4H-SiC: {gate_needed:.2f} eV")
print(f"N at t1 if W is the Al/SiC value: {N_sic[0] * 1e14:.2e} cm^-2")
print(f"N at t2 if W is the Al/SiC value: {N_sic[1] * 1e14:.2e} cm^-2")
print(f"assumed trap energy window: {window:.1f} eV")
print(f"rough trap densities Si, SiC: {dit_si:.0e}, {dit_sic:.0e} /cm2/eV")
print(f"trap charge on Si: {dit_si * window:.1e} cm^-2")
print(f"trap charge on SiC: {dit_sic * window:.1e} cm^-2")
print(f"trap charge over N: Si {dit_si * window / (N * 1e14):.2f}, "
      f"SiC {dit_sic * window / (N * 1e14):.2f}")
print(f"rough SiO2 breakdown field: {breakdown:.0f} MV/cm")
print(f"flatband field over breakdown: {field * 10 / breakdown:.4f}")
print(f"rough barrier and oxide mass: {barrier:.1f} eV, {mass_ox:.1f} m_e")
print(f"tunnelling exponent at t1: {wkb:.0f} (probability exp(-exponent))")
print("every check passed")
```

Printed output:

```
oxide thicknesses: 20 and 50 nm
flatband voltages: -0.50 and -1.00 V
relative permittivity of SiO2: 3.9
e/eps0: 18.095 V nm
slope dV_FB/dt: -16.67 mV/nm
sheet density N: 3.592e+11 cm^-2
N converted: 3.592e-05 per square angstrom
N in atomic units: 1.006e-05 per square bohr
work-function difference W: -0.1667 V
W in atomic units: -0.00612 hartree/e
Poisson flatband at t1, t2: -0.500000, -1.000000 V
oxide field at flatband: 0.1667 MV/cm
oxide drops at t1, t2: 0.333, 0.833 V
assumed errors: 10 mV and 0.5 nm per sample
error of N: 1.32e+10 cm^-2 (3.7 %)
error of W: 0.023 V
sheet 1 nm inside oxide, W shift: +0.0167 V
assumed bulk charge: 1.0e+16 cm^-3
N with bulk charge: 3.242e+11 cm^-2
W with bulk charge: -0.1899 V
third thickness: 100 nm
V_FB there, sheet only: -1.833 V
V_FB there, with bulk charge: -1.926 V
doping: 1.0e+16 cm^-3
rough affinities Si, 4H-SiC: 4.05, 3.3 eV
rough Al work function: 4.1 eV
rough DOS masses Si, 4H-SiC: 1.08, 0.77 m_e
Si E_C-E_F at 300 K: 0.205 eV
Si E_C-E_F at 450 K: 0.332 eV
expected W, Al on n-Si, 300 K: -0.155 V
expected W, Al on n-Si, 450 K: -0.282 V
largest degeneracy correction: 1.3e-04 (relative)
4H-SiC E_C-E_F at 300 K: 0.192 eV
expected W, Al on n-type 4H-SiC: +0.608 V
gate work function needed on 4H-SiC: 3.33 eV
N at t1 if W is the Al/SiC value: 1.19e+12 cm^-2
N at t2 if W is the Al/SiC value: 6.93e+11 cm^-2
assumed trap energy window: 0.2 eV
rough trap densities Si, SiC: 1e+11, 1e+12 /cm2/eV
trap charge on Si: 2.0e+10 cm^-2
trap charge on SiC: 2.0e+11 cm^-2
trap charge over N: Si 0.06, SiC 0.56
rough SiO2 breakdown field: 10 MV/cm
flatband field over breakdown: 0.0167
rough barrier and oxide mass: 3.1 eV, 0.4 m_e
tunnelling exponent at t1: 222 (probability exp(-exponent))
every check passed
```
